\section*{Impulse threshold for inertial N\'eel-vector switching: margin comments}

\paragraph{On ``a planar uniaxial antiferromagnet''.}
A strained Mn$_2$Au film is represented here by a model: two equal sublattices with unit magnetizations $\mathbf m_1,\mathbf m_2$ and moment $\mu$ each, uniform and undamped. The easy axis is $x$, the in-plane hard axis is $y$, and the film normal $z$ is the out-of-plane hard axis. The energy is
\begin{equation}
\frac{E}{\mu}=B_E\,\mathbf m_1\!\cdot\mathbf m_2
+\sum_{i=1}^{2}\left(\frac{B_H}{2}m_{iz}^2-\frac{B_A}{2}m_{ix}^2\right)
-B_N\,(m_{1y}-m_{2y}).
\label{energy}
\end{equation}
This fixes the meaning of the exchange field $B_E$, the in-plane anisotropy field $B_A$, the out-of-plane anisotropy field $B_H$ and the staggered field $B_N$, which acts along $+y$ on sublattice 1 and along $-y$ on sublattice 2. The motion obeys $\dot{\mathbf m}_i=-\gamma\,\mathbf m_i\times\mathbf B_i$ with $\gamma>0$ and $\mathbf B_i=-\partial(E/\mu)/\partial\mathbf m_i$. The N\'eel vector $(\mathbf m_1-\mathbf m_2)/2$ makes the angle $\varphi$ with $x$. It starts at rest at $\varphi=0$, and a rectangular pulse $B_N$ of length $t_p$ acts on it.

\paragraph{Wrong attempt: the three equations of this comment are false.}
Fields are entered as plain numbers in tesla, $b=B/(1\,\mathrm T)$, and $\Gamma=\gamma\cdot(1\,\mathrm T)$ is a rate. The staggered torque is $\Gamma(b_N\cos\varphi-b_A\sin\varphi\cos\varphi)$. The attempt multiplies it by a second $\Gamma$ and calls the product the angular acceleration:
\begin{equation}
\ddot\varphi=\Gamma^2\,(b_N\cos\varphi-b_A\sin\varphi\cos\varphi)
\qquad\text{(wrong)}.
\label{wrongline}
\end{equation}
A short pulse at $\varphi=0$ then leaves the angular velocity
\begin{equation}
\dot\varphi_0=\Gamma^2 b_N t_p\qquad\text{(wrong)}.
\end{equation}
The barrier at $\varphi=\pi/2$ asks for $\dot\varphi_0^2/2>\Gamma^2b_A/2$. Since $\Gamma b_N=\gamma B_N$, the attempt ends with
\begin{equation}
\gamma B_N t_p>\sqrt{b_A}\qquad\text{(wrong)}.
\label{wrongresult}
\end{equation}
For an in-plane anisotropy field of 20 mT the right-hand side is 0.141.

\paragraph{The symptom.}
Repeat the attempt with fields counted in millitesla. The left-hand side of \eqref{wrongresult} keeps its value, because $\gamma B_N t_p$ is a pure number that refers to no unit. The right-hand side becomes 4.47. With a general field unit $u$ it is $\sqrt{B_A/u}$, so the predicted threshold depends on the choice of unit. A physical threshold cannot do that.

\paragraph{The faulty line.}
It is \eqref{wrongline}. The staggered torque gives the rate at which the sublattices tilt out of the plane. Another rate must convert this tilt into rotation of the N\'eel vector. The attempt puts $\gamma u$ in its place, with $u=1\,\mathrm T$; the next comment shows that it is $2\gamma B_E$. The missing factor is therefore $2B_E/u$, hidden by the use of bare numbers.

\paragraph{On ``the torque accelerates the N\'eel vector''.}
Let both sublattices tilt towards $-z$ by the same angle $\delta$:
\begin{equation}
\mathbf m_{1,2}=(\pm\cos\delta\cos\varphi,\ \pm\cos\delta\sin\varphi,\ -\sin\delta).
\label{ansatz}
\end{equation}
A half-turn about $z$ carries $\mathbf m_1$ into $\mathbf m_2$ and $\mathbf B_1$ into $\mathbf B_2$, so the equations of motion preserve this form. For sublattice 1,
\begin{equation}
\mathbf B_1=-B_E\mathbf m_2+B_Am_{1x}\hat{\mathbf x}+B_N\hat{\mathbf y}-B_Hm_{1z}\hat{\mathbf z}.
\end{equation}
The $z$ component of $\dot{\mathbf m}_1$ is $-\dot\delta\cos\delta$, and its component along increasing $\varphi$ is $\dot\varphi\cos\delta$. The cross product gives
\begin{align}
\dot\delta&=\gamma\,(B_N\cos\varphi-B_A\cos\delta\sin\varphi\cos\varphi),
\label{tilt}\\
\dot\varphi&=\gamma\left[(2B_E+B_H+B_A\cos^2\varphi)\sin\delta+B_N\sin\varphi\tan\delta\right].
\label{turn}
\end{align}
Exchange drops out of \eqref{tilt} and enters \eqref{turn} twice: once through the $z$ component of the exchange field, once through its in-plane component acting on the tilted moment. For $\delta\ll1$ and $B_A,B_H,B_N\ll B_E$ the leading terms are
\begin{equation}
\dot\delta=\gamma\,(B_N\cos\varphi-B_A\sin\varphi\cos\varphi),
\qquad
\dot\varphi=2\gamma B_E\,\delta .
\label{pair}
\end{equation}
Differentiating the second equation and inserting the first yields the mended line,
\begin{equation}
\ddot\varphi=2\gamma^2B_E\,(B_N\cos\varphi-B_A\sin\varphi\cos\varphi).
\label{right}
\end{equation}
Without a pulse, small oscillations about $\varphi=0$ have the angular frequency $\omega_0=\gamma\sqrt{2B_EB_A}$.

\paragraph{On ``the pulse carries it over the barrier''.}
For $\omega_0t_p\ll1$ and a pulse near threshold, the angle stays near zero during the pulse. The pulse leaves the tilt $\delta_0=\gamma B_Nt_p$, and by \eqref{pair} the angular velocity $\dot\varphi_0=2\gamma^2B_EB_Nt_p$. Afterwards \eqref{right} with $B_N=0$ conserves
\begin{equation}
\dot\varphi^2+\omega_0^2\sin^2\varphi=\dot\varphi_0^2 .
\label{first}
\end{equation}
The N\'eel vector passes $\varphi=\pi/2$ with positive speed if and only if $\dot\varphi_0>\omega_0$. Division by $2\gamma B_E$ gives
\begin{equation}
\boxed{\ \gamma B_Nt_p>\sqrt{\frac{B_A}{2B_E}}\ }
\label{threshold}
\end{equation}
Both sides are pure numbers, and the field unit cancels on the right. By \eqref{first} the speed at $\varphi=\pi$ is again $\dot\varphi_0$. The undamped vector therefore runs on through the reversed orientation: \eqref{threshold} is the condition for crossing, not for coming to rest.

\paragraph{On ``inertia''.}
The energy that carries the vector on after the pulse is exchange energy stored in the tilt. Inserting \eqref{ansatz} into \eqref{energy} with $B_N=0$ gives
\begin{equation}
\frac{E}{\mu}=-B_E+(2B_E+B_H)\sin^2\delta-B_A\cos^2\delta\cos^2\varphi .
\end{equation}
The saddle lies at $\delta=0$, $\varphi=\pi/2$. A start at $\varphi=0$ with tilt $\delta_0$ has more energy than the saddle if
\begin{equation}
\sin\delta_0>\sqrt{\frac{B_A}{2B_E+B_H+B_A}} .
\label{full}
\end{equation}
For $B_A,B_H\ll B_E$ this reduces to \eqref{threshold}, without use of the equation for $\ddot\varphi$.

\paragraph{On ``much shorter than the resonance period''.}
Set $h=B_N/B_A$. During the pulse \eqref{right} integrates to $\dot\varphi^2=\omega_0^2(2h\sin\varphi-\sin^2\varphi)$. If the pulse ends at $\varphi_p$, the left-hand side of \eqref{first} equals $2h\omega_0^2\sin\varphi_p$ from then on. The threshold is thus $\sin\varphi_p=1/(2h)$, for $h>1/2$. With $\sin\varphi=u^2/(2h)$ the time needed to reach $\varphi_p$ follows from
\begin{equation}
h\,\omega_0t_p=\int_0^1\frac{du}{\sqrt{\left(1-\dfrac{u^2}{4h^2}\right)\left(1-\dfrac{u^4}{4h^2}\right)}}
=1+\frac{1}{15h^2}+O(h^{-4}).
\end{equation}
The left-hand side is $\gamma B_Nt_p$ divided by the right-hand side of \eqref{threshold}. To leading order $1/h=\omega_0t_p$, so a finite pulse length raises the threshold by the fraction $(\omega_0t_p)^2/15$.

\paragraph{The size of the error.}
The model film has the value $B_A=$ 20 mT and receives a pulse of 0.1 ps. Assumed parameters are $B_E=$ 1000 T, $B_H=$ 1 T and a $g$-factor of 2, so that $\gamma=g\mu_B/\hbar$. The resonance period $2\pi/\omega_0$ is 5.65 ps.

\begin{center}
\begin{tabular}{lcc}
 & threshold of $\gamma B_Nt_p$ & threshold of $B_N$ (T)\\
\hline
wrong, fields in tesla & 0.141 & 8.04\\
mended & 0.00316 & 0.180
\end{tabular}
\end{center}

The slip overstates the required field by the factor
\begin{equation}
\sqrt{\frac{2B_E}{1\,\mathrm T}},
\end{equation}
which is 44.7 in this model. The corrections derived above are far smaller: the finite pulse length raises the mended threshold by 0.082 percent, and the full energy condition \eqref{full} lowers it by 0.025 percent.